# Empty-string probabilities in irreversible chain adsorption with neighbour-dependent rates

## 1. What goes wrong

Suppose adsorption on a row of sites slows down next to filled sites, and the isolated-site rate is to be read from images of partly filled rows. A natural estimate takes the probability that the neighbour of an empty site is also empty and sets it equal to $e^{-k_0t}$. In the example of section 7 this returns $0.787\ \mathrm{s^{-1}}$ after one second, where the true rate is $0.852\ \mathrm{s^{-1}}$. After four seconds the estimate is a third too low.

A simulation code meets a related difficulty. The equation for the coverage contains pairs and triples of empty sites, the equation for pairs contains triples, and so on without end. Cutting this chain of equations by a guess introduces an error of unknown size.

Both difficulties disappear if one starts from two adjacent empty sites instead of one. Given such a pair in a row that began empty, the next site is empty with probability $e^{-k_0t}$, however strongly filled nearest neighbours help or hinder adsorption, provided that sites farther away have no effect. This closes the equations.

## 2. Model and statement

The chain is infinite and initially empty. Each site holds at most one adsorbate, which neither leaves nor moves. An empty site fills at rate $k_0$, $k_1$ or $k_2$ when zero, one or two of its nearest neighbours are filled. The "isolated-site rate" is $k_0>0$: it belongs to a site without filled neighbours, not to a lone vacancy between two filled sites, whose rate is $k_2$.

Let $E_n(t)$ be the probability that $n$ given consecutive sites are all empty, whatever the state of the sites outside. Start and rates are uniform, so $E_n$ does not depend on position. The coverage is $\theta=1-E_1$. With $q(t)=e^{-k_0t}$, the statement is

$$\frac{E_{n+1}}{E_n}=q\qquad (n\ge 2). \tag{1}$$

The case $n=1$ obeys a different rule, derived in section 4.

## 3. Derivation for two or more sites

**Loss of an empty string.** Filling is irreversible, so an empty string can be lost but not created. For $n\ge2$ each of the $n-2$ inner sites has two empty neighbours and fills at rate $k_0$. Each end site has one neighbour inside the string, which is empty, and one outside:

- The outside neighbour is also empty with joint probability $E_{n+1}$; the end site then fills at rate $k_0$.
- The outside neighbour is filled with joint probability $E_n-E_{n+1}$; the end site then fills at rate $k_1$.

Adding the inner sites and the two ends gives

$$\frac{dE_n}{dt}=-(n-2)k_0E_n-2k_1(E_n-E_{n+1})-2k_0E_{n+1}. \tag{2}$$

The rate $k_2$ is absent, because no site in a string of two or more has both neighbours filled.

**Removing the inner decay.** Define $G_n=e^{(n-2)k_0t}E_n$. The product rule gives

$$\frac{dG_n}{dt}=(n-2)k_0G_n+e^{(n-2)k_0t}\frac{dE_n}{dt}.$$

The first term cancels the inner-site loss in (2). In the rest, $e^{(n-2)k_0t}E_{n+1}=e^{-k_0t}G_{n+1}=qG_{n+1}$, so

$$\frac{dG_n}{dt}=-2k_1G_n-2(k_0-k_1)\,q\,G_{n+1},\qquad G_n(0)=1. \tag{3}$$

Neither the coefficients nor the initial values depend on $n$. A solution with all $G_n$ equal therefore exists.

**No other solution is possible.** Because $0\le E_{n+1}\le E_n$, the end-site losses in (2) are not negative. Hence $dE_n/dt\le-(n-2)k_0E_n$, which gives $E_n\le e^{-(n-2)k_0t}$ and $0\le G_n\le1$. Let $D_n=G_{n+1}-G_n$. It satisfies the differential equation in (3) with $D_n(0)=0$, and $|D_n|\le1$. With $C=2k_1+2|k_0-k_1|$, integration gives

$$|D_n(t)|\le C\int_0^t\max\big(|D_n(s)|,|D_{n+1}(s)|\big)\,ds.$$

Inserting the bound 1 on the right yields $|D_n|\le Ct$ for every $n$. Inserting this result yields $(Ct)^2/2$, and after $m$ rounds the bound is $(Ct)^m/m!$. It tends to zero as $m$ grows, so $D_n=0$. All $G_n$ equal one function $G$, and $E_n=q^{n-2}G$, which is (1).

The physical content is that lengthening a string from $n$ to $n+1$ adds one inner site. That site must have survived at rate $k_0$, while the two ends face the same surroundings as before.

**The pair probability.** Since $E_2=G$, equation (3) becomes

$$\frac{d\ln E_2}{dt}=-2k_1-2(k_0-k_1)q.$$

With $\int_0^t q\,ds=(1-q)/k_0$,

$$E_2=\exp\left[-2k_1t-2\left(1-\frac{k_1}{k_0}\right)(1-q)\right],\qquad E_n=q^{n-2}E_2. \tag{4}$$

## 4. Single sites and the coverage

A single empty site has both neighbours empty with probability $E_3$. It has a filled left and an empty right neighbour with probability $E_2-E_3$, and the mirror image is equally likely. Both neighbours are filled with the remaining probability, $E_1-E_3-2(E_2-E_3)=E_1-2E_2+E_3$. Therefore

$$\frac{dE_1}{dt}=-k_0E_3-2k_1(E_2-E_3)-k_2(E_1-2E_2+E_3). \tag{5}$$

Let $c=k_0-2k_1+k_2$. Collecting terms gives

$$\frac{dE_1}{dt}=-k_2E_1-2(k_1-k_2)E_2-cE_3.$$

If (1) held for $n=1$, then $E_1$ would equal $F=E_2/q$. To find the difference, write $E_2=qF$ and $E_3=q^2F$. Since $d(1/q)/dt=k_0/q$,

$$\frac{dF}{dt}=F\left[k_0-2k_1-2(k_0-k_1)q\right].$$

Subtracting this from the equation for $E_1$, and writing $-k_2E_1=-k_2(E_1-F)-k_2F$, gives

$$\frac{d(E_1-F)}{dt}=-k_2(E_1-F)-F\left[(k_0-2k_1+k_2)+(4k_1-2k_2-2k_0)q+cq^2\right].$$

The bracket is $c-2cq+cq^2=c(1-q)^2$. Since $E_1=F=1$ at $t=0$,

$$E_1=F-c\int_0^t e^{-k_2(t-s)}F(s)\,[1-q(s)]^2\,ds. \tag{6}$$

Apart from $c$, the integrand is positive for $s>0$. Hence $E_2/E_1$ lies above $q$ when $c>0$, below it when $c<0$, and equals it at all times when $c=0$. The last case means that the rate is linear in the number of filled neighbours. If each filled neighbour adds the same activation energy, then $k_1=xk_0$, $k_2=x^2k_0$ and $c=k_0(1-x)^2$. The single-site ratio is then too large for any $x\ne1$, whether the neighbours hinder or help.

At short times $F\approx1$ and $1-q\approx k_0s$, so to leading order $E_2/E_1-q\approx ck_0^2t^3/3$. The rate read from this ratio, $-\ln(E_2/E_1)/t$, therefore differs from $k_0$ by about $-ck_0^2t^2/3$ at first.

**A form for computation.** When $k_0>2k_1$, $F$ grows at long times and (6) subtracts two large numbers. It is better to multiply the equation for $E_1$ by $e^{k_2t}$ and integrate, using $E_3=qE_2$:

$$E_1=e^{-k_2t}\left\{1-\int_0^t e^{k_2s}E_2(s)\left[2(k_1-k_2)+c\,q(s)\right]ds\right\}. \tag{7}$$

For $k_2<2k_1$ the integrand decays at long times.

## 5. Limits and a finite-ring check

**Equal rates.** If $k_0=k_1=k_2$, then (4) gives $E_2=q^2$. Also $c=0$, so $E_1=q$ and $\theta=1-e^{-k_0t}$, the irreversible Langmuir result.

**Blocking neighbours.** If $k_1=k_2=0$, then $E_2=e^{-2(1-q)}$ and (5) reduces to $dE_1/dt=-k_0qE_2$. With $u=1-q$ and $du=k_0q\,dt$,

$$\theta=\int_0^{1-q}e^{-2u}\,du=\frac{1-e^{-2(1-q)}}{2}.$$

At long times the row jams at $\theta=(1-e^{-2})/2=0.4323$, although further sites are empty.

**Ring of $N$ sites.** A code can be checked against the full master equation on a small ring. Equation (2) holds there up to $n=N-1$, while the completely empty ring has $E_N=e^{-Nk_0t}$, so $G_N=e^{-2k_0t}$. Let $\delta_n$ be the ring value of $G_n$ minus the infinite-chain value. By (3),

$$\frac{d}{dt}\left(e^{2k_1t}\delta_n\right)=-2(k_0-k_1)\,q\,e^{2k_1t}\delta_{n+1}.$$

Start from $|\delta_N|\le1$ and integrate $N-n$ times, with $(1-q)/k_0$ as the integration variable. The result is

$$|\delta_n|\le\frac{\left[2|1-k_1/k_0|(1-q)\right]^{N-n}}{(N-n)!}. \tag{8}$$

For blocking neighbours, $k_0t=0.6$, $N=14$ and $n=2$, the bound is $6\times10^{-10}$.

The master equation with all $2^{14}$ configurations, at $k_0=1$ and $t=0.6$, where $q=0.5488$, gives:

| $k_1,\ k_2$ | $c$ | $E_2/E_1$ | $E_3/E_2$ |
|---|---|---|---|
| 0.3, 0.09 | 0.49 | 0.5626 | 0.5488 |
| 2.5, 5 | 1.00 | 0.5665 | 0.5488 |
| 0.9, 0.2 | −0.60 | 0.5319 | 0.5488 |
| 0.7, 0.4 | 0 | 0.5488 | 0.5488 |
| 0, 0 | 1.00 | 0.5771 | 0.5488 |

The last column ignores the neighbour effects, and the third follows the sign of $c$. In the first row the short-time estimate of $E_2/E_1-q$ is 0.035 against an actual 0.014, so at $k_0t=0.6$ it gives little more than the sign.

## 6. When the law changes or fails

**Varying pressure or temperature.** If the rates depend on time, replace $k_0t$ by $\int_0^tk_0\,ds$ in the definitions of $q$ and $G_n$. Equation (3) keeps its form, and so does (1). The exponent in the formula for $E_2$ in (4) must then be replaced by the time integral of $-2k_1-2(k_0-k_1)q$.

**Random initial filling.** Let each site be empty at the start with independent probability $p$. Define $H_n=E_n/(pq)^{n-2}$. Then (2) gives (3) with $q$ replaced by $pq$, and $H_n(0)=p^2$ for every $n$. The earlier inequality gives $H_n\le p^2$, so the uniqueness argument carries over and

$$\frac{E_{n+1}}{E_n}=p\,q\qquad(n\ge2).$$

Equal ratios for different $n$ therefore do not prove that the row began empty. Measurements at two exposures separate the factors, because $\ln(E_3/E_2)=\ln p-k_0t$ at constant rates.

**Correlated initial filling.** Take an ensemble in which half the rows start empty and half start with each site filled at probability one half. For $k_1=0.3$, $k_2=0.09$, $k_0=1$ and $t=0.6$, the ring gives $E_3/E_2=0.479$ but $E_4/E_3=0.509$. For this start a single ratio no longer exists. Correlation as such is not the cause. The argument of the previous paragraph needs only $E_n(0)=E_2(0)\,r^{n-2}$ for $n\ge2$, and it then gives the ratio $rq$. A start in which each site is correlated with its nearest neighbours as in a Markov chain meets this condition; the mixture above does not.

**Removal.** With the same rates and time, an empty start and removal of adsorbates at rate $0.1k_0$, $E_3/E_2$ is 0.565 instead of 0.549. Empty strings can now be created, which (2) excludes.

**Disorder in $k_1$.** Let $k_1$ vary independently from bond to bond while $k_0$ stays uniform. For a string from site $i$ to site $j$ in one given row, the loss equation is solved by $q^{n-2}L_iR_j$, where

$$\frac{dL_i}{dt}=-\kappa_iL_i-(k_0-\kappa_i)\,q\,L_{i-1},\qquad L_i(0)=1.$$

Here $\kappa_i$ is the value of $k_1$ for the bond just left of site $i$, and $R_j$ obeys the mirror equation. $L_i$ depends on bonds to the left of the string and $R_j$ on bonds to the right, so their averages multiply. Both averages are independent of position, so the ratio of the averaged string probabilities, $\langle E_{n+1}\rangle/\langle E_n\rangle$, is still $q$ for $n\ge2$. In a single given row the ratio varies from place to place. The value of $E_2$ does change.

## 7. Worked example: an aminosilane on Si(100) dimer rows

Consider the first precursor dose of SiO$_2$ deposition on water-terminated Si(100). Each surface dimer is taken to carry one OH group, and the dimers form rows with a spacing of 0.384 nm along the row and 0.768 nm between rows. Di-isopropylaminosilane, of mass 131.29 u, is taken to consume one OH and leave one SiH$_3$ group. The pressure is 0.1 Torr, the temperature 450 K and the reaction probability per hit $2\times10^{-5}$, all rough values. Each filled neighbour adds 0.05 eV to the barrier; this is a chosen model parameter, not a known property of the molecule.

**Rates.** The flux $p/\sqrt{2\pi mk_BT}$, with $p$ here the pressure, is $1.445\times10^{23}\ \mathrm{m^{-2}s^{-1}}$. Multiplied by the area per site, $0.384\times0.768\ \mathrm{nm^2}$, it gives $4.26\times10^4$ hits per second. Then

$$k_0=2\times10^{-5}\times4.262\times10^4=0.852\ \mathrm{s^{-1}},\qquad x=e^{-0.050/0.03878}=0.2754,$$

so $k_1=0.235$ and $k_2=0.0647\ \mathrm{s^{-1}}$.

**After 1 s.** Here $q=e^{-0.8524}=0.4264$, and (4) gives

$$E_2=\exp[-2(0.2348)-2(0.7246)(0.5736)]=e^{-1.301}=0.272.$$

Hence $E_3=0.4264\times0.2723=0.116$. The single-site formula gives $E_1=0.598$, a coverage of 0.402. Langmuir kinetics with the same $k_0$ would give 0.574. After 4 s the two coverages are 0.629 and 0.967.

**Reading the rates back.** The ratio $E_3/E_2$ returns $k_0$. The ratio $E_2/E_1=0.455$ returns $-\ln0.4553=0.787\ \mathrm{s^{-1}}$, 8% too low. Once $k_0$ is known, (4) can be solved for

$$k_1=\frac{-\tfrac12\ln E_2-(1-q)}{t-(1-q)/k_0}.$$

The numbers above give $(0.6504-0.5736)/(1-0.6729)=0.235\ \mathrm{s^{-1}}$. The numerator is a small difference: at fixed $k_0$, a 1% error in $E_2$ moves $k_1$ by about 6.5%. A 1% error in $k_0$ moves it by about 5%. If $k_0$ is itself read from $E_3/E_2$, a 1% error in $E_2$ at fixed $E_3$ enters twice and moves $k_1$ by about 13%.

**Comparison with a real surface.** One weak assumption is that interactions stop at the nearest neighbour. The precursor is roughly 0.7 nm across, wider than the site spacing, so it may also feel the second neighbour. A simulation of 810,000 sites with nearest-neighbour effects alone gives $E_3/E_2=0.425\pm0.002$, in agreement with $q$. Adding second neighbours in the row and the nearest and diagonal neighbours in adjacent rows changes this. If the barrier increment falls as the inverse cube of distance and only these eight extra neighbours are kept, the ratio rises to 0.499 and the coverage drops to 0.354; $k_0$ read from that ratio would be 19% low. This cutoff is not converged, because the inverse-cube sum over a surface converges slowly: keeping all neighbours within 4, 8 and 20 site spacings gives ratios of about 0.54, 0.56 and 0.58, and at 20 spacings the coverage is 0.31 and $k_0$ would be read about 36% low. If the increment falls as the inverse sixth power, the ratio is 0.434, and farther neighbours add only about 0.002. These are two assumed decay laws, not bounds. Oxide-covered or amorphous starting surfaces do not offer regular rows, and the chain model should not be applied to them.

Some other neglected effects, for the same 1 s dose, are as follows.

- **OH position.** If the OH sits at random on either end of its dimer, with an increment of 0.0305 eV between opposite ends, the simulated ratio stays at $0.425\pm0.002$, while $E_2$ falls by 0.013.
- **Missing OH groups.** If 3% are missing at random and act like filled sites, the ratio is $0.97q=0.414$.
- **Physisorbed molecules.** With a rough binding energy of 0.6 eV, a prefactor of $10^{13}\ \mathrm{s^{-1}}$ and every hit trapped, they occupy about 2% of the sites. At 0.7 eV the same estimate is 13 times larger, about 0.3 per site, and blocking could no longer be ignored.
- **Thermal removal.** A rough barrier of 1.5 eV with the same prefactor gives $1.6\times10^{-4}\ \mathrm{s^{-1}}$ and shifts the ratio by $6\times10^{-5}$.
- **Pressure rise.** A delay of 0.05 s makes the ratio 0.445 at a clock time of 1 s. Using clock time instead of integrated exposure makes $k_0$ 5% low.

The numerical output below lists the values at further exposure times.

## Numbers as computed

```
RING TEST, k0 = 1, t = 0.6 (dimensionless), q = 0.548812
repulsive  c= 0.49 E2/E1=0.562645 E3/E2=0.548812 E4/E3=0.548812
attractive c= 1.00 E2/E1=0.566513 E3/E2=0.548812 E4/E3=0.548812
negative c c=-0.60 E2/E1=0.531850 E3/E2=0.548812 E4/E3=0.548812
linear     c= 0.00 E2/E1=0.548812 E3/E2=0.548812 E4/E3=0.548812
blocking   c= 1.00 E2/E1=0.577125 E3/E2=0.548812 E4/E3=0.548812
equal      c= 0.00 E2/E1=0.548812 E3/E2=0.548812 E4/E3=0.548812
largest |E(n+1)/E(n) - q|, n = 2 to 4: 4.7e-08
jamming coverage: ring 0.432332, formula 0.432332
random start, 80% empty: E3/E2 = 0.439049, 0.8 q = 0.439049
correlated start: E3/E2 = 0.4788, E4/E3 = 0.5087
removal at 0.1 k0: E3/E2 = 0.5648, q = 0.5488
EXAMPLE: p = 0.10 Torr, T = 450 K, reaction probability 2e-05
molecular mass 131.29 u, kT = 0.03878 eV, barrier step 0.050 eV
site spacing 0.384 nm, row spacing 0.768 nm
flux 1.445e+23 per m2 s, hits per site 4.262e+04 per s
x = k1/k0 = 0.2754; k0, k1, k2 = 0.8524, 0.2348, 0.0647 per s
c = k0 - 2 k1 + k2 = 0.4475 per s
t (s)   q       E1      E2      E3      E2/E1   coverage Langmuir
0.5    0.6530  0.7246  0.4782  0.3123  0.6600  0.2754   0.3470
1.0    0.4264  0.5981  0.2723  0.1161  0.4553  0.4019   0.5736
2.0    0.1818  0.4777  0.1195  0.0217  0.2501  0.5223   0.8182
4.0    0.0331  0.3707  0.0376  0.0012  0.1016  0.6293   0.9669
k0 wrongly read from E2/E1 at 1 s: 0.7868 per s
SIMULATION, 810000 sites, t = 1.0 s
E1 = 0.5984 +- 0.0004
E2 = 0.2725 +- 0.0006
E3/E2 = 0.4250 +- 0.0016
NEGLECTED EFFECTS at t = 1.0 s
random OH side (step 0.0305 eV if opposite): E3/E2 = 0.4248 +- 0.0016
random OH side: shift of E2 = -0.0129 +- 0.0001
farther neighbours, 1/d^3: E3/E2 = 0.4994, shift 0.0745 +- 0.0008
   same run: coverage = 0.3544
farther neighbours, 1/d^6: E3/E2 = 0.4338, shift 0.0088 +- 0.0003
   same run: coverage = 0.3956
missing OH 3%: E3/E2 = 0.4136
physisorbed (0.6 eV, prefactor 1e+13 per s) per site: 0.0224
removal (1.5 eV): rate 1.59e-04 per s, shift of E3/E2 = 6.2e-05
pressure delay 0.05 s: E3/E2 = 0.4450 by the clock
```
